# Why a deeper dopant spreads its potential without changing the integral: verification in Python

```python
"""
Result under test: a point charge at depth d below a grounded gate (z = 0) in a
uniform dielectric makes, in the plane z = z0 < d, a potential whose integral
over the plane is q*z0/eps for every d, while its footprint broadens with d.
Symbols: r lateral distance, k lateral wavenumber, F enclosed fraction of the
integrated potential, R radius of a circle. Lengths in nm, potentials in V.
Q = e/(eps0*eps_r) has the unit V nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1

# Rough typical parameters of a short p-channel silicon transistor
EPS_SI, EPS_OX = 11.7, 3.9
Z_OBS, D_NEAR, D_FAR = 3.0, 5.0, 10.0
T_OX = 1.0                   # nm, insulator thickness in the layered check
DOPING = 3e18                # cm^-3
BAND_BENDING = 1.0           # V
TEMPERATURE = 300.0          # K
GATE_SIDE = 30.0             # nm
SHEET_DENSITY = 0.01         # dopants per nm^2, equal to 1e12 cm^-2
DEPTHS = (D_NEAR, D_FAR)

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9
Q = E_OVER_EPS0 / EPS_SI
V_THERMAL = const.k * TEMPERATURE / const.e


def potential(r, z, d):
    """Charge plus image; difference of inverse distances without cancellation."""
    near, far = np.hypot(r, z - d), np.hypot(r, z + d)
    return Q / (4 * np.pi) * 4 * d * z / (near * far * (near + far))


def plane_integral(f, upper=np.inf):
    return quad(lambda r: 2 * np.pi * r * f(r), 0, upper,
                limit=400, epsabs=1e-11, epsrel=1e-9)[0]


def enclosed_fraction(R, d):
    return 1 - (np.hypot(R, d + Z_OBS) - np.hypot(R, d - Z_OBS)) / (2 * Z_OBS)


def fraction_radius(F, d):
    return np.sqrt(F * (2 - F) * (d**2 / (1 - F)**2 - Z_OBS**2))


def mode(k, d, eps_top=EPS_SI, back=None, sheet=0.0):
    """Finite-volume Poisson solution at wavenumber k, observed at Z_OBS.

    back: depth of a grounded back plane, or None for an unbounded medium.
    sheet: linear screening strength (1/nm) of carriers in the plane Z_OBS.
    """
    edges = [0.0, T_OX, Z_OBS, D_NEAR, D_FAR, back if back else 12.0]
    parts = [np.linspace(a, b, 100, endpoint=False)
             for a, b in zip(edges[:-1], edges[1:])]
    nodes = np.concatenate(parts + [[edges[-1]]])
    h = np.diff(nodes)
    eps = np.where(nodes[:-1] < T_OX - 1e-9, eps_top, EPS_SI)
    g, m = eps / h, eps * h * k**2 / 2
    diag = np.append(g[:-1] + g[1:] + m[:-1] + m[1:],
                     g[-1] + m[-1] + EPS_SI * k)
    off = -g[1:]
    if back:
        diag, off = diag[:-1], off[:-1]
    i_obs = np.argmin(abs(nodes[1:] - Z_OBS))
    i_src = np.argmin(abs(nodes[1:] - d))
    diag[i_obs] += sheet
    bands = np.zeros((3, len(diag)))
    bands[0, 1:], bands[1], bands[2, :-1] = off, diag, off
    source = np.zeros(len(diag))
    source[i_src] = E_OVER_EPS0
    return solve_banded((1, 1), bands, source)[i_obs]


x_leg, w_leg = np.polynomial.legendre.leggauss(400)
K_MAX = 8.0
K = K_MAX * (x_leg + 1) / 2
WK = K_MAX * w_leg / 2


def from_modes(modes, r):
    return np.sum(WK * K * modes * j0(K * r)) / (2 * np.pi)


def half_radius_from_modes(modes, total):
    return brentq(lambda R: np.sum(WK * modes * R * j1(K * R)) - total / 2,
                  0.5, 60)


# Poisson solution against image potential, transform and half-weight radius
for d in DEPTHS:
    modes = np.array([mode(k, d) for k in K])
    for r in (0.0, 5.0, 15.0):
        assert np.isclose(from_modes(modes, r), potential(r, Z_OBS, d), rtol=2e-3)
    for k in (0.05, 0.3, 0.8):
        formula = Q * np.exp(-k * d) * np.sinh(k * Z_OBS) / k
        assert np.isclose(mode(k, d), formula, rtol=1e-3)
    assert np.isclose(half_radius_from_modes(modes, mode(0.0, d)),
                      fraction_radius(0.5, d), rtol=2e-3)

# Integrated potential, with the dopant beyond and before the observation plane
TOTAL = Q * Z_OBS
integrals = {d: plane_integral(lambda r: potential(r, Z_OBS, d))
             for d in (2.0, 4.0, D_NEAR, D_FAR, 20.0)}
for d, value in integrals.items():
    assert np.isclose(value, Q * min(d, Z_OBS), rtol=1e-6)

# Flux through planes on either side of the dopant, and field at the gate
STEP = 1e-3


def slope(r, z, d):
    return (potential(r, z + STEP, d) - potential(r, z - STEP, d)) / (2 * STEP)


for z, expected in ((1.0, Q), (4.0, Q), (8.0, 0.0)):
    flux = plane_integral(lambda r: slope(r, z, D_NEAR))
    assert abs(flux - expected) < 1e-4 * Q
for r in (0.0, 6.0):
    gate_field = Q * D_NEAR / (2 * np.pi * (r**2 + D_NEAR**2)**1.5)
    assert np.isclose(slope(r, 0.0, D_NEAR), gate_field, rtol=1e-5)

# Extra depth acts as convolution with a positive kernel of unit weight
EXTRA = D_FAR - D_NEAR
angles = np.linspace(0, 2 * np.pi, 400, endpoint=False)


def kernel(s):
    return EXTRA / (2 * np.pi * (s**2 + EXTRA**2)**1.5)


assert np.isclose(plane_integral(kernel), 1, rtol=1e-6)
for r in (0.0, 4.0, 20.0):
    def smeared(s):
        distance = np.sqrt(np.maximum(r*r + s*s + 2*r*s*np.cos(angles), 0))
        return kernel(s) * np.mean(potential(distance, Z_OBS, D_NEAR))
    assert np.isclose(plane_integral(smeared), potential(r, Z_OBS, D_FAR), rtol=1e-4)

# Enclosed fractions by quadrature: formula, fall with depth, and radii
for R in (1.0, 5.0, 20.0, 80.0):
    fractions = [plane_integral(lambda r: potential(r, Z_OBS, d), R) / integrals[d]
                 for d in (4.0, D_NEAR, D_FAR, 20.0)]
    assert np.all(np.diff(fractions) < 0)
    assert np.isclose(fractions[1], enclosed_fraction(R, D_NEAR), rtol=1e-6)
for F in (0.2, 0.5, 0.9):
    for d in DEPTHS:
        inside = plane_integral(lambda r: potential(r, Z_OBS, d),
                                fraction_radius(F, d))
        assert np.isclose(inside / integrals[d], F, rtol=1e-6)

# Peak, tail and linearly diverging second moment
peaks = {d: Q * Z_OBS / (2 * np.pi * (d**2 - Z_OBS**2)) for d in DEPTHS}
for d in DEPTHS:
    assert np.isclose(potential(0.0, Z_OBS, d), peaks[d], rtol=1e-10)
    tail = Q * d * Z_OBS / (2 * np.pi * 2000.0**3)
    assert np.isclose(potential(2000.0, Z_OBS, d), tail, rtol=1e-3)
    growth = quad(lambda r: 2*np.pi * r**3 * potential(r, Z_OBS, d), 2000, 4000)[0]
    assert np.isclose(growth / 2000, Q * d * Z_OBS, rtol=1e-3)

# Random dopant sheet: variance by quadrature and by simulation
spread = {}
rng = np.random.default_rng(7)
DISC, TRIALS = 200.0, 4000
for d in DEPTHS:
    square = Q**2 / (8 * np.pi) * np.log(d**2 / (d**2 - Z_OBS**2))
    numeric = plane_integral(lambda r: potential(r, Z_OBS, d)**2)
    assert np.isclose(numeric, square, rtol=1e-6)
    spread[d] = np.sqrt(SHEET_DENSITY * square)
    counts = rng.poisson(SHEET_DENSITY * np.pi * DISC**2, TRIALS)
    sums = np.array([potential(DISC * np.sqrt(rng.random(n)), Z_OBS, d).sum()
                     for n in counts])
    disc_mean = SHEET_DENSITY * TOTAL * enclosed_fraction(DISC, d)
    # Tolerances are several standard errors of the finite sample
    assert abs(sums.mean() - disc_mean) < 5 * spread[d] / np.sqrt(TRIALS)
    assert np.isclose(sums.std(), spread[d], rtol=0.08)

# Neglected effects: insulator, depletion edge as back plane, carrier screening
depletion = 1e9 * np.sqrt(2 * EPS_SI * const.epsilon_0 * BAND_BENDING
                          / (const.e * DOPING * 1e6))
BACK = T_OX + depletion
layered_total = E_OVER_EPS0 * (T_OX / EPS_OX + (Z_OBS - T_OX) / EPS_SI)
back_total, stack_total, stack_peak, stack_radius = {}, {}, {}, {}
for d in DEPTHS:
    assert np.isclose(mode(0.0, d, eps_top=EPS_OX), layered_total, rtol=1e-8)
    back_total[d] = TOTAL * (1 - d / BACK)
    assert np.isclose(mode(0.0, d, back=BACK), back_total[d], rtol=1e-8)
    modes = np.array([mode(k, d, eps_top=EPS_OX, back=BACK) for k in K])
    stack_total[d] = mode(0.0, d, eps_top=EPS_OX, back=BACK)
    stack_peak[d] = from_modes(modes, 0.0)
    stack_radius[d] = half_radius_from_modes(modes, stack_total[d])
assert stack_radius[D_FAR] > stack_radius[D_NEAR]
assert stack_total[D_FAR] < stack_total[D_NEAR]

screened = {}
for holes in (1e11, 1e12):
    strength = E_OVER_EPS0 * holes * 1e-14 / V_THERMAL
    screened[holes] = 1 / (1 + strength * Z_OBS / EPS_SI)
    for d in DEPTHS:
        assert np.isclose(mode(0.0, d, sheet=strength) / TOTAL,
                          screened[holes], rtol=1e-8)

crossing = brentq(lambda r: potential(r, Z_OBS, D_NEAR)
                  - potential(r, Z_OBS, D_FAR), 0.1, 100)
gate_disc = GATE_SIDE / np.sqrt(np.pi)

print(f"relative permittivity: silicon {EPS_SI}, SiO2 {EPS_OX}")
print(f"observation depth z0 = {Z_OBS:.1f} nm")
print(f"e/eps in silicon = {Q:.4f} V nm")
print(f"integrated potential, formula = {TOTAL:.3f} V nm^2")
for d, value in integrals.items():
    print(f"integrated potential by quadrature, d = {d:.0f} nm: {value:.3f} V nm^2")
for d in DEPTHS:
    fwhm = 2 * brentq(lambda r: potential(r, Z_OBS, d) - peaks[d] / 2, 0, 100)
    print(f"dopant depth d = {d:.0f} nm:")
    print(f"  peak = {1e3 * peaks[d]:.2f} mV")
    print(f"  full width at half maximum = {fwhm:.2f} nm")
    print(f"  half-weight radius = {fraction_radius(0.5, d):.2f} nm")
    print(f"  90 percent radius = {fraction_radius(0.9, d):.1f} nm")
    for r in (5.0, 10.0, 20.0, 40.0):
        print(f"  potential at r = {r:.0f} nm: {1e3*potential(r, Z_OBS, d):.3f} mV")
    print(f"  fraction in disc of gate area = {enclosed_fraction(gate_disc, d):.3f}")
    print(f"  random sheet, standard deviation = {1e3 * spread[d]:.2f} mV")
print(f"footprints cross at r = {crossing:.2f} nm")
print(f"random sheet density = {SHEET_DENSITY * 1e14:.1e} cm^-2")
print(f"random sheet, mean at either depth = {1e3*SHEET_DENSITY*TOTAL:.2f} mV")
print(f"gate side = {GATE_SIDE:.0f} nm, equal-area disc radius = {gate_disc:.2f} nm")
print(f"thermal voltage at {TEMPERATURE:.0f} K = {1e3 * V_THERMAL:.2f} mV")
print(f"with {T_OX:.0f} nm SiO2, either depth: integral = {layered_total:.3f} V nm^2")
print(f"doping = {DOPING:.1e} cm^-3, band bending = {BAND_BENDING:.1f} V")
print(f"depletion width = {depletion:.2f} nm, back plane at {BACK:.2f} nm")
for d in DEPTHS:
    print(f"back plane only, d = {d:.0f} nm: integral = {back_total[d]:.3f} V nm^2")
    print(f"SiO2 and back plane, d = {d:.0f} nm:")
    print(f"  integral = {stack_total[d]:.3f} V nm^2")
    print(f"  peak = {1e3 * stack_peak[d]:.2f} mV")
    print(f"  half-weight radius = {stack_radius[d]:.2f} nm")
for holes, factor in screened.items():
    print(f"hole sheet {holes:.0e} cm^-2: integral times {factor:.3f}, either depth")
print("no test failed")
```

Printed output:

```
relative permittivity: silicon 11.7, SiO2 3.9
observation depth z0 = 3.0 nm
e/eps in silicon = 1.5466 V nm
integrated potential, formula = 4.640 V nm^2
integrated potential by quadrature, d = 2 nm: 3.093 V nm^2
integrated potential by quadrature, d = 4 nm: 4.640 V nm^2
integrated potential by quadrature, d = 5 nm: 4.640 V nm^2
integrated potential by quadrature, d = 10 nm: 4.640 V nm^2
integrated potential by quadrature, d = 20 nm: 4.640 V nm^2
dopant depth d = 5 nm:
  peak = 46.15 mV
  full width at half maximum = 5.16 nm
  half-weight radius = 8.26 nm
  90 percent radius = 49.7 nm
  potential at r = 5 nm: 9.808 mV
  potential at r = 10 nm: 2.458 mV
  potential at r = 20 nm: 0.410 mV
  potential at r = 40 nm: 0.056 mV
  fraction in disc of gate area = 0.720
  random sheet, standard deviation = 20.61 mV
dopant depth d = 10 nm:
  peak = 8.11 mV
  full width at half maximum = 14.13 nm
  half-weight radius = 17.12 nm
  90 percent radius = 99.5 nm
  potential at r = 5 nm: 5.471 mV
  potential at r = 10 nm: 2.579 mV
  potential at r = 20 nm: 0.649 mV
  potential at r = 40 nm: 0.105 mV
  fraction in disc of gate area = 0.496
  random sheet, standard deviation = 9.47 mV
footprints cross at r = 9.42 nm
random sheet density = 1.0e+12 cm^-2
random sheet, mean at either depth = 46.40 mV
gate side = 30 nm, equal-area disc radius = 16.93 nm
thermal voltage at 300 K = 25.85 mV
with 1 nm SiO2, either depth: integral = 7.733 V nm^2
doping = 3.0e+18 cm^-3, band bending = 1.0 V
depletion width = 20.76 nm, back plane at 21.76 nm
back plane only, d = 5 nm: integral = 3.574 V nm^2
SiO2 and back plane, d = 5 nm:
  integral = 5.455 V nm^2
  peak = 51.82 mV
  half-weight radius = 7.35 nm
back plane only, d = 10 nm: integral = 2.508 V nm^2
SiO2 and back plane, d = 10 nm:
  integral = 3.828 V nm^2
  peak = 9.76 mV
  half-weight radius = 10.99 nm
hole sheet 1e+11 cm^-2: integral times 0.848, either depth
hole sheet 1e+12 cm^-2: integral times 0.358, either depth
no test failed
```
